# Band-filling correction for a shallow donor in a supercell

## The problem

A shallow donor in an oxide film may have its nearest neighbour many nanometres away. In a periodic supercell every cell contains a donor, and the repeat distance is one or two nanometres. If each donor gives one electron to the conduction band, the calculation describes a dense electron gas, and the Pauli principle pushes most of its electrons well above the band edge. The total energy then contains a kinetic energy that an isolated donor does not have. The band-filling correction removes it. The questions for an implementation are which edge to measure from, how accurate the removal is, and what error remains.

## Model and units

The cell is a cube of volume $\Omega=L^3$ with one donor and one conduction electron, so the mean electron density is $1/\Omega$. The host has one isotropic parabolic valley at $\Gamma$, with mass $m$ and permittivity $\varepsilon$. Filling is unpolarized in spin.

In Hartree units the donor problem contains $-\nabla^2/2m$ and $-1/(\varepsilon r)$. Substituting $r=(\varepsilon/m)\rho$ turns these into $(m/\varepsilon^2)(-\tfrac12\nabla_\rho^2)$ and $-(m/\varepsilon^2)/\rho$. Below, the length unit is therefore $\varepsilon/m$ bohr and the energy unit is $m/\varepsilon^2$ hartree, and both constants disappear from the equations.

The energy per cell is

$$E=\sum_i f_i\langle\psi_i|-\tfrac12\nabla^2|\psi_i\rangle+E_{\rm es}[n]+E_x[n],\qquad n=\sum_i f_i|\psi_i|^2 .$$

Here $E_{\rm es}$ is the electrostatic energy of electrons and donors, and $E_x=-\tfrac34C\int n^{4/3}d^3r$ is local exchange, with $C=(3/\pi)^{1/3}=0.985$. The model divides exchange by $\varepsilon$, like the other interactions, so no constant remains in this term either. An ordinary local functional does not screen exchange in this way; the interaction energies below therefore belong to the model and should not be carried over to such a calculation. The donor charge is a Gaussian of width $\sigma$. The occupations $f_i$ include the k-point weights, and $\sum_i f_i=1$. The zero of energy is an isolated ionized donor plus one electron at the host band edge.

## Derivation

**Energy change with occupation.** At fixed occupations the orbitals satisfy $h\psi_i=\varepsilon_i\psi_i$, where $h=-\tfrac12\nabla^2+v$ and $v=\delta(E_{\rm es}+E_x)/\delta n$. When $f_i$ changes, the explicit change of $E$ is $\langle\psi_i|h|\psi_i\rangle=\varepsilon_i$. The orbitals also relax, which adds

$$\sum_j f_j\left(\langle\delta\psi_j|h|\psi_j\rangle+{\rm c.c.}\right)=\sum_j f_j\varepsilon_j\,\delta\langle\psi_j|\psi_j\rangle=0,$$

because the norms are fixed. Hence $\partial E/\partial f_i=\varepsilon_i$.

**Moving the electron to the edge.** Let $f_k$ be the occupations of the filled band. Change them gradually to $(1-\lambda)f_k$ and put the weight $\lambda$ into the edge state at $\Gamma$. Integrating the derivative gives

$$E_\Gamma-E=\int_0^1 d\lambda\,\Big[\varepsilon_\Gamma(\lambda)-\sum_k f_k\varepsilon_k(\lambda)\Big],$$

where $E_\Gamma$ is the self-consistent energy of the same cell with its electron at the edge. Replacing the integrand by its value at $\lambda=0$, and using $\sum_k f_k=1$, gives the correction to be added to $E$:

$$\boxed{\Delta E_{\rm bf}=-B,\qquad B=\sum_k f_k(\varepsilon_k-\varepsilon_\Gamma)}$$

**Size of the remainder.** The integrand changes along the path because the potential changes. By first-order perturbation theory its derivative is

$$\frac{d^2E}{d\lambda^2}=\int D\,\frac{dv}{d\lambda}\,d^3r,\qquad D=|\psi_\Gamma|^2-\sum_k f_k|\psi_k|^2 .$$

With the interaction kernel $K=\delta v/\delta n$ and the response $\chi$ at fixed occupations, $dv/d\lambda=K\,dn/d\lambda$ and $dn/d\lambda=D+\chi\,dv/d\lambda$. Therefore $dn/d\lambda=(1-\chi K)^{-1}D$, and the second derivative is quadratic in $D$. Without a donor potential the orbitals are plane waves, all with density $1/\Omega$, so $D=0$. A weak donor of strength $s$ changes non-degenerate orbitals at first order, so $D\propto s$ and the remainder is proportional to $s^2$. A mesh point on the supercell zone boundary breaks this argument: degenerate plane waves mix there even for small $s$.

**Why $B$ is kinetic energy.** For plane waves, $\varepsilon_k=k^2/2+\bar v$ with the same mean potential $\bar v$ for every $k$. It cancels in $B$, leaving

$$B=\sum_k f_k\,\frac{k^2}{2}.$$

The density, and with it $E_{\rm es}$ and $E_x$, is the same for both fillings, so here the correction removes precisely the filling kinetic energy. A weak donor changes this at order $s^2$. The first-order change of an orbital is orthogonal to its plane wave, and the kinetic operator is diagonal in plane waves, so the kinetic expectation value has no term linear in $s$. The linear shift of each level is again the common mean potential.

This argument needs a local potential. With nonlocal exchange, as in hybrid functionals, plane-wave levels carry a $k$-dependent exchange term even when $D=0$, and $B$ includes it. For a free gas at the density of the worked example below, this term adds about 0.13 eV to $B$ for 25% unscreened exact exchange and about 0.004 eV for HSE-type short-range exchange, compared with 0.45 eV of kinetic energy.

## Dense and sparse k meshes

For a dense mesh, one electron per cell with two spins fills a sphere:

$$1=2\,\frac{\Omega}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}\quad\Rightarrow\quad k_F^3=\frac{3\pi^2}{\Omega}.$$

The mean of $k^2$ in the sphere is $3k_F^2/5$, so

$$B\to\frac35E_F,\qquad E_F=\frac{k_F^2}{2}=\frac{(3\pi^2)^{2/3}}{2L^2}.$$

In ordinary Hartree units the last expression is divided by $m$. Since $k_F=3.09/L$ is smaller than $\pi/L$, the sphere fits in the first zone of the supercell and one folded band holds the electron. If more bands are occupied, the sum includes them.

A sparse mesh has a different filling energy. The $4^3$ mesh used below has components $\pm\tfrac18$ and $\pm\tfrac38$ in units of $2\pi/L$. The lower 32 of its 64 points are doubly filled: 8 points with squared length $3/64$ and 24 with $11/64$. Each carries $f_k=1/32$, so

$$B_4=\frac12\left(\frac{2\pi}{L}\right)^2\frac{8\cdot3+24\cdot11}{32\cdot64}=\frac{9\pi^2}{32L^2}=\frac{2.776}{L^2},$$

compared with $2.871/L^2$ for the sphere. With $\Gamma$ alone, $B=0$. The correction must therefore use the mesh and occupations of the total-energy run, not the Fermi-gas formula.

## What the correction leaves

The energy $E_\Gamma$ still belongs to a crowded cell. To estimate it, take a uniform electron density. The $\Gamma$ plane wave has no kinetic energy, and exchange gives $-\tfrac34C/L$. The electrostatic energy is that of periodic Gaussian donors in a uniform background, less the self-energy of an isolated donor:

$$E_{\rm es}=\frac{1}{2\Omega}\sum_{G\ne0}\frac{4\pi}{G^2}e^{-G^2\sigma^2}-\frac{1}{2\sqrt\pi\,\sigma}.$$

This sum can be related to the lattice constant $\xi$, defined so that $\xi/L$ is the potential at a unit point charge due to all its images and the background. Split $1/r$ into ${\rm erf}(r/2\sigma)/r$ and ${\rm erfc}(r/2\sigma)/r$. The first part gives the Fourier sum above, from which the charge's own value $1/(\sqrt\pi\sigma)$ is removed. The second is negligible at the images when $\sigma\ll L$, but its cell average, $4\pi\sigma^2/\Omega$, must be subtracted to keep zero mean. Thus

$$\frac{\xi}{L}=\frac1\Omega\sum_{G\ne0}\frac{4\pi}{G^2}e^{-G^2\sigma^2}-\frac1{\sqrt\pi\,\sigma}-\frac{4\pi\sigma^2}{L^3}.$$

Half of this equation gives $E_{\rm es}=\xi/2L+2\pi\sigma^2/L^3$, and

$$E_\Gamma\lesssim\frac{\xi}{2L}+\frac{2\pi\sigma^2}{L^3}-\frac{3C}{4L},\qquad \xi=-2.837 .$$

The right side is an upper bound on the minimum energy at this occupation, because the uniform state is a trial state. While the density stays nearly uniform, the filling kinetic energy falls as $L^{-2}$ and these interactions fall mainly as $L^{-1}$. The interactions are negative and can hide the kinetic error in the uncorrected energy. In much larger cells the electron binds to the donor, and the energy tends to that of an isolated neutral donor, not to zero.

## Using the aligned host edge

Another choice of reference is the host edge $\varepsilon_C$, aligned through the electrostatic potential far from the donor. Then

$$\sum_k f_k(\varepsilon_k-\varepsilon_C)=B+(\varepsilon_\Gamma-\varepsilon_C).$$

The second term is a rigid shift, not filling kinetic energy. Its effect can be found for uniform electrons. Let $\phi_c/L$ be the zero-mean potential of a point-charge lattice at the cell corner, with $\phi_c=-0.802$. Smearing the charge removes ${\rm erfc}(r/\sqrt2\sigma)/r$ near each donor, whose cell average is $2\pi\sigma^2/\Omega$. Restoring zero mean raises the potential elsewhere by that amount. An electron has charge $-1$, so

$$\varepsilon_C=-\frac{\phi_c}{L}-\frac{2\pi\sigma^2}{L^3}.$$

The exchange potential is $-C/L$, so $\sum_k f_k\varepsilon_k=B-C/L$. The total energy is $B$ plus the interaction estimate above. Subtracting the signed sum leaves

$$E-\sum_k f_k(\varepsilon_k-\varepsilon_C)\approx\frac{1}{L}\left(\frac{\xi}{2}-\phi_c+\frac C4\right)=-\frac{0.371}{L}.$$

The $\sigma^2$ terms cancel. In this model and limit, the edge aligned at the corner also removes much of the interaction energy. The amount depends on the alignment point: with the donor at the cell centre, the edge midpoint gives $-0.590/L$ and the face centre $-1.077/L$. A self-consistent cell with $L=0.05$ and $\sigma=L/10$ gives the coefficient $-0.374$.

Some implementations keep only states above $\varepsilon_C$. This step-function form omits negative terms, so it subtracts more than the signed sum whenever occupied states lie below $\varepsilon_C$.

## Worked example

Take $m=0.28$, $\varepsilon=8.5$, a formula-unit volume of $0.0238\ {\rm nm^3}$ and $\sigma=0.15$ nm. These are rough values in the regime of n-type ZnO. The length unit is 1.606 nm and the energy unit is 0.1055 eV. A cube with 96 formula units has $L=1.317$ nm, or $0.820$ length units, and an electron density of $4.4\times10^{20}\ {\rm cm^{-3}}$.

For the $4^3$ mesh the free-electron formula gives

$$B_4=\frac{2.776}{0.820^2}\times0.1055\ {\rm eV}=0.435\ {\rm eV}.$$

The self-consistent bands also give 0.435 eV. The directly computed kinetic energies of the filled and edge-only cells are 0.439 and 0.002 eV; their difference is 0.436 eV. The correction thus removes the filling kinetic energy to within about 0.4% of $B$.

With cell, donor and functional held fixed, the mesh changes the results as follows, in eV:

| Mesh | $E$ | $B$ | $E-B$ |
|---|---:|---:|---:|
| $1^3$ | −0.269 | 0.000 | −0.269 |
| $2^3$ | 0.310 | 0.580 | −0.269 |
| $3^3$ | 0.214 | 0.483 | −0.269 |
| $4^3$ | 0.165 | 0.435 | −0.269 |

The spread falls from 0.580 eV to 0.0002 meV. Such close agreement should not be expected of every functional. At the shortest reciprocal vector, $G=2\pi/L$, the Hartree kernel is $4\pi/G^2=0.318L^2$, while the exchange kernel is $-(C/3)n^{-2/3}=-0.328L^2$. They nearly cancel, so at nearly uniform density these vectors contribute little to the second derivative found above. This comes on top of the suppression by the small $D$, which does not depend on the cancellation: without exchange, the same cell gives a spread of 0.008 meV.

The remainder was therefore also tested without exchange. For $L=1.6$ and $\sigma=0.16$ length units, the energy change on moving the electron to the edge is $-1.075739$ energy units. Integration along the occupation path gives the same value, and the initial slope alone gives $-1.075908$. In a second cell, with $L=0.8$ and $\sigma=0.08$, doubling the donor charge from 0.25 to 0.5 multiplies the remainder by 4.17, close to the factor 4 of the quadratic law.

The uniform estimate for the remaining energy is

$$(-1.730+0.099-0.901)\times0.1055\ {\rm eV}=-0.267\ {\rm eV},$$

and the self-consistent value is $-0.269$ eV. Relative to the chosen dilute reference, the corrected energy is farther from zero than the uncorrected 0.165 eV. The kinetic error has gone, but it had been offsetting a negative interaction energy. Not all of that energy is a supercell error, because an isolated neutral donor also lies below this reference.

The size dependence on the $4^3$ mesh, in eV, is:

| $L$ (nm) | $E$ | $E-B$ | Signed, $\varepsilon_C$ | Step, $\varepsilon_C$ |
|---:|---:|---:|---:|---:|
| 1.317 | 0.165 | −0.269 | −0.054 | −0.072 |
| 1.976 | 0.007 | −0.185 | −0.039 | −0.060 |
| 2.634 | −0.034 | −0.142 | −0.032 | −0.050 |

At 1.976 nm the uncorrected energy is almost zero because $B=0.192$ eV nearly cancels $-0.185$ eV. This is not convergence: the next cell gives $-0.034$ eV.

The smallest cell also shows the effect of the step function. Its edge lies 0.216 eV below $\varepsilon_C$. The first filled shell has kinetic energy $\tfrac12(2\pi/L)^2(3/64)=0.145$ eV, so it lies about 0.07 eV below $\varepsilon_C$. It holds one quarter of the electron, and omitting it moves the result by about $-0.018$ eV.

The hydrogenic binding energy, 0.053 eV, is close to the signed result in the smallest cell, but the two should not be identified. The signed result varies with $L$ and with the alignment point, whereas the binding energy of an isolated donor does not. Nor is 0.053 eV the dilute limit of this model: with unpolarized local exchange and the Gaussian charge, the isolated neutral donor lies at about $-0.042$ eV. A neutral bound donor needs its own calculation; band filling does not supply the binding energy.

## Real materials and neglected effects

The parameters are rough for ZnO, and real supercells need not be cubic. In a film with $10^{18}$ donor electrons per ${\rm cm^3}$, a free electron gas would have a zero-temperature mean filling energy of 0.008 eV, below the 0.039 eV thermal energy of a dilute gas at 300 K. Donors this sparse can instead bind their electrons: for a 0.053 eV level and $10^{18}$ donors per ${\rm cm^3}$, simple non-degenerate statistics leave about 60% neutral at 300 K and nearly all at 77 K. In either case the 0.45 eV Fermi-gas value in the small cell is an artefact. Heavily doped ZnO can have densities of order $10^{20}$ to $10^{21}\ {\rm cm^{-3}}$; there the filling is physical and should not be removed. The same applies to any region of a film that really is so heavily doped.

For the corrected energy $E-B$, screening is the largest uncertainty examined. If the ions cannot respond, a rough permittivity of 3.7 replaces 8.5. With mass, cell and donor width fixed, $B$ stays near 0.431 eV, but $E-B$ moves from $-0.269$ to $-0.627$ eV and the signed result from $-0.054$ to $-0.143$ eV. Other changes are:

- Band nonparabolicity, estimated from $\epsilon(1+\alpha\epsilon)=k^2/2m$ with $\alpha=0.15\ {\rm eV^{-1}}$, lowers the Fermi-gas mean from 0.450 to 0.419 eV. Calculated band energies include this effect to the extent that the band structure is right.
- A 10% larger mass along one axis lowers that mean by 3%.
- Full spin polarization raises the Fermi-gas mean by a factor of 1.59. The filled sphere then extends beyond the first zone of the supercell, so the sum must include higher folded bands; on a sparse mesh the factor can differ.
- A weak-coupling polaron estimate shifts the edge by about $-0.08$ eV. The estimate is for a single carrier near the edge, where the coupling also raises the mass by roughly 20%; it does not apply directly to a gas whose Fermi energy is ten times the phonon energy. It is a lattice effect outside the model.

## Implementation

1. Converge the neutral donor cell and keep its mesh, weights and occupations. With smearing, use the internal energy without the entropy term, since the derivation concerns $E$ at given occupations.
2. Compute $\varepsilon_\Gamma$ in the same converged potential, even if $\Gamma$ is not on the mesh.
3. Sum $f_k(\varepsilon_k-\varepsilon_\Gamma)$ over the occupied conduction states and subtract the result from $E$.
4. If $\varepsilon_C$ is used instead, report the alignment, the shift $\varepsilon_\Gamma-\varepsilon_C$, and whether the sum is signed or cut off.
5. Treat the remaining size dependence separately. If the corrected energies agree with a $\Gamma$-only run of the same cell, the total-energy cost of filling has been removed. In a real material the mesh also changes the valence-band energy, so each run must be referred to a host cell on the same mesh. This does not show that the cell is dilute, nor, when the donor distorts the orbitals strongly, that $B$ equals the change in kinetic energy.

The kinetic interpretation requires extended, nearly plane-wave states. If the electron occupies a localized defect level, the dispersion of that level comes from overlap between defect images. The sum is then no longer a measure of conduction-band filling. The numerical output below gives the values with further digits.

## Numbers as computed

```
Mass, static and fast permittivity: 0.28, 8.5, 3.7
Formula-unit volume: 0.0238 nm^3; donor width: 0.15 nm
Effective radius: 1.606 nm; energy unit: 0.1055 eV
Main cell: 96 formula units, L = 1.317 nm
Electron density: 4.377e+20 cm^-3
Fermi energy: 0.7507 eV; mean kinetic: 0.4504 eV
Dense mesh / Fermi-gas mean: 1.00000
Mesh n: raw energy, filling energy B, corrected energy (eV)
  1: -0.26937, 0.00000, -0.26937
  2: 0.31049, 0.57985, -0.26937
  3: 0.21404, 0.48340, -0.26937
  4: 0.16527, 0.43464, -0.26937
Spread over meshes, raw: 0.57985 eV
Spread, corrected: 0.0002 meV
Kinetic energy, filled mesh 4: 0.43884 eV
Kinetic energy, edge only: 0.00248 eV
Their difference: 0.43636 eV
Free-electron B, mesh 4: 0.43547 eV
Self-consistent edge energy: -0.26937 eV
Uniform-density estimate: -0.26698 eV
Edge shift from aligned host: -0.21555 eV
Units: L (nm), raw, B, cell-edge, signed host, step host (eV)
  96: 1.317, 0.1653, 0.4346, -0.2694, -0.0538, -0.0715
  324: 1.976, 0.0069, 0.1923, -0.1854, -0.0390, -0.0596
  768: 2.634, -0.0344, 0.1074, -0.1417, -0.0318, -0.0503
Lattice constants xi, phi_c: -2.83730, -0.80194
Signed dense-limit coefficient: -0.37053
Same from cell L=0.05: -0.37351
Path test, energy change: -1.07573940 effective hartree
Path test, integral: -1.07573940 effective hartree
Path test, initial slope: -1.07590830 effective hartree
Remainder ratio on doubling donor strength: 4.1718
Basis change: 0.0000 meV
Nonparabolicity: 0.1525 /eV for gap 3.4 eV
Nonparabolic mean filling energy: 0.4190 eV
Mean energy factor, one mass +10%: 0.9687
Mean energy factor, full spin polarization: 1.5874
Fast screening: raw -0.1960 eV, B 0.4307 eV
Fast screening, cell-edge result: -0.6266 eV
Fast screening, signed host: -0.1433 eV
Polaron coupling: 1.110; weak-coupling shift: -0.0799 eV (phonon 0.072 eV)
Hydrogenic donor binding: 0.0527 eV
Density^(1/3) times radius: 1.220
Mean thermal energy at 300 K: 0.0388 eV
Zero-temperature mean at 1e+18 cm^-3: 0.00781 eV
```
